# Argon metastables and methane: energy margins for Penning ionization and C–H bond breaking

## Problem

An argon atom in its lower metastable state carries an excitation energy $E^*=11.55$ eV. It meets a methane molecule in its electronic and vibrational ground state, in a gas at 400 K. Two outcomes are considered:

$$
\mathrm{Ar^*+CH_4\to Ar+CH_4^+ + e^-}\qquad\text{(Penning ionization)},
$$

$$
\mathrm{Ar^*+CH_4\to Ar+CH_3+H}\qquad\text{(breaking one C–H bond)}.
$$

(a) Decide which of the two is allowed by energy, and estimate both energy margins.

(b) Decide whether thermal energy, or the use of the higher argon metastable, changes the answer.

The products are far apart and in their electronic ground states. Energies are in electronvolts, the natural unit for this problem.

## Solution

### The energy balance

Work in the frame where the centre of mass is at rest. Let $K_i$ be the kinetic energy of the relative motion before the encounter and $K_f$ the total kinetic energy of the separated products, including the electron if there is one. Let $E_0(X)$ be the lowest internal energy of species $X$. Energy conservation for products without internal excitation reads

$$
K_i+\left[E_0(\mathrm{Ar})+E^*\right]+E_0(\mathrm{CH_4})
=K_f+E_0(\mathrm{Ar})+E_0(\text{fragments}).
$$

The ground-state energy of argon stands on both sides and cancels. Define the energy cost of changing methane into the fragments,

$$
\Delta=E_0(\text{fragments})-E_0(\mathrm{CH_4}).
$$

Then

$$
K_f=K_i+E^*-\Delta .
$$

Kinetic energy cannot be negative. For reactants that approach very slowly, $K_i\to0$, the process is therefore possible only if the margin

$$
M=E^*-\Delta
$$

is not negative. A channel with $M>0$ is called open, and $M$ is then the energy left over for the products. A channel with $M<0$ is called closed, and $-M$ is the energy that must come from elsewhere. If the products are internally excited, that excitation is an additional cost, so it cannot open a closed channel.

"Open" is a statement about energy, not about rate. Spin does not separate the two channels either. The metastable is a triplet ($S=1$) and methane a singlet, so the total spin is 1. Both $\mathrm{CH_3+H}$ and $\mathrm{CH_4^++e^-}$ consist of two spin-½ partners, which can couple to total spin 1. What distinguishes the channels here is the cost $\Delta$.

### Which ionization energy is the threshold?

The nuclei of a molecule at rest still have zero-point energy (ZPE). In the Born–Oppenheimer picture,

$$
E_0(X)=E_\text{el}(X;R_X)+\mathrm{ZPE}(X),
$$

where $R_X$ is the geometry with the lowest electronic energy $E_\text{el}$, nuclear repulsion included. The free electron has zero energy at threshold. The cost of Penning ionization is thus the adiabatic ionization energy

$$
I_0=E_\text{el}(\mathrm{CH_4^+};R_+)-E_\text{el}(\mathrm{CH_4};R_0)
+\mathrm{ZPE}(\mathrm{CH_4^+})-\mathrm{ZPE}(\mathrm{CH_4}).
$$

The vertical ionization energy is a different quantity: it keeps the cation in the methane geometry $R_0$,

$$
I_v=E_\text{el}(\mathrm{CH_4^+};R_0)-E_\text{el}(\mathrm{CH_4};R_0).
$$

Because $R_+$ minimizes the electronic energy of the cation, $I_v$ cannot be smaller than the electronic part of $I_0$. To show that a channel is closed, one must use the lowest possible cost, which is $I_0$.

The distinction is large for methane. The neutral molecule is a regular tetrahedron with bonds of 1.090 Å. The computed cation, a minimum sought among shapes with two pairs of equal bonds, has one pair of long bonds, 1.174 Å, with an H–C–H angle of only 58° (a few degrees less when the basis has p functions on hydrogen), and one pair of short bonds, 1.084 Å, with an angle of 124°. At one common level of theory, CCSD(T)/cc-pVDZ, the electronic cost is 14.19 eV with frozen nuclei and 12.52 eV with relaxed nuclei. The change of shape lowers the cost by

$$
14.19-12.52=1.67\ \text{eV}.
$$

Using the vertical value would make the channel look far more firmly closed than it is.

### The cost of breaking the bond

The fragments are now a methyl radical and a hydrogen atom. The atom has no vibration, so

$$
D_0=E_\text{el}(\mathrm{CH_3})+E_\text{el}(\mathrm H)-E_\text{el}(\mathrm{CH_4})
+\mathrm{ZPE}(\mathrm{CH_3})-\mathrm{ZPE}(\mathrm{CH_4}),
$$

with each molecule at its own best geometry.

### How the energies are obtained

Near a minimum the electronic energy is quadratic in the nuclear displacements. Dividing its second-derivative matrix by $\sqrt{m_im_j}$ gives a matrix whose eigenvalues are the squared angular frequencies $\omega_k^2$. Each harmonic mode has the ground-state energy $\hbar\omega_k/2$, hence

$$
\mathrm{ZPE}=\frac12\sum_k\hbar\omega_k .
$$

A nonlinear molecule with $N$ atoms has $3N-6$ vibrations, since three coordinates describe translation and three describe rotation. Methane and its cation have nine vibrations, methyl has six. Geometries and frequencies are taken from second-order perturbation theory, MP2, in the 6-31G* basis. As a test of the frequencies, the quantum of the methane breathing mode was also found from the curvature of three energies: it is 0.3857 eV, against 0.3856 eV from the full second-derivative matrix.

The electronic energies need a better treatment of electron correlation. Coupled-cluster theory with single, double and perturbative triple excitations, CCSD(T), supplies it in the small cc-pVDZ basis. The effect of a larger basis, def2-TZVP, is estimated with the cheaper MP2 method:

$$
E_\text{el}\approx E_\text{CCSD(T)}^\text{small}
+\left(E_\text{MP2}^\text{large}-E_\text{MP2}^\text{small}\right).
$$

This assumes that enlarging the basis changes both methods by nearly the same amount. The hydrogen atom has one electron and no correlation energy, so its Hartree–Fock energy in the large basis is used.

### Part (a): the two margins

For ionization, the small-basis cost is 12.52 eV and the basis change is $+0.17$ eV:

$$
12.52+0.17=12.69\ \text{eV}.
$$

The zero-point energies are 1.056 eV for the cation and 1.261 eV for methane. Their difference is negative, so it lowers the cost:

$$
1.056-1.261=-0.205\ \text{eV},
$$

$$
I_0=12.69-0.205\approx12.49\ \text{eV}.
$$

The Penning margin is

$$
M_\text{ion}=11.55-12.49=-0.94\ \text{eV}\quad(-90\ \text{kJ/mol}).
$$

For bond breaking, the corresponding electronic cost is

$$
4.68+0.07=4.75\ \text{eV}.
$$

Methyl has a zero-point energy of 0.831 eV, so the zero-point change is

$$
0.831-1.261=-0.430\ \text{eV},
$$

and therefore

$$
D_0=4.75-0.43=4.32\ \text{eV},
$$

$$
M_\text{bond}=11.55-4.32=+7.23\ \text{eV}\quad(+697\ \text{kJ/mol}).
$$

Penning ionization is closed by about 0.9 eV. Breaking one C–H bond is open by about 7 eV.

The two results fit one criterion. A slow excited atom that gives up an energy $E^*$ to cold methane has enough energy to break a bond but not to ionize the molecule if

$$
D_0<E^*<I_0 .
$$

With the computed thresholds this window runs from 4.32 to 12.49 eV. The argon metastable lies inside it, much nearer to the upper edge. The ionization result is therefore the one that needs a careful look at errors and at extra sources of energy.

The surplus of 7.23 eV is shared among the motion of Ar, CH₃ and H and any internal excitation of the methyl radical. It exceeds the energy of the first bond. Energy conservation alone thus gives no assurance that fragmentation stops at CH₃; deciding that would require the energies of the further fragments and the dynamics of the encounter.

### How reliable are the signs?

The basis changes, 0.17 eV for ionization and 0.07 eV for the bond, show that the costs depend on the basis. They are not bounds on the basis error that remains, which for the bond is about 0.16 eV, more than twice the change itself. The second decimal of the thresholds is therefore not converged. An independent density-functional calculation, B3LYP/cc-pVDZ, gives electronic costs of 12.64 eV and 4.79 eV, against 12.69 eV and 4.75 eV above. The vertical ionization energy was tested with equation-of-motion CCSD, which removes an electron from the correlated neutral molecule without a separate calculation of the cation. It gives 14.17 eV, against 14.19 eV from the difference of two CCSD(T) energies. Both values use the small cc-pVDZ basis, so their agreement does not test the basis; a larger one raises the vertical energy by more than 0.1 eV.

The final energies leave out anharmonic vibration, relativity and the correlation of the carbon core electrons. Measured thresholds are about 12.6 eV for ionization and about 4.5 eV for the bond. The first lies roughly 0.1 eV above the computed value, so the real ionization gap is slightly wider than the computed one. The computed bond energy thus appears low by one or two tenths of an electronvolt, which is a small part of a 7 eV margin.

### Part (b): can thermal motion close the gap?

Let $G=-M_\text{ion}=0.94$ eV be the missing energy. In a gas at temperature $T$, the relative speed $v$ of an argon–methane pair with reduced mass $\mu$ has a Maxwell distribution proportional to $v^2e^{-\mu v^2/2kT}$. Fast pairs meet more often: for a collision cross section that does not depend on speed, the encounter rate carries another factor $v$. The distribution over encounters is therefore

$$
p(v)\,dv\propto v^3e^{-\mu v^2/2kT}\,dv .
$$

Change to the collision energy $\varepsilon=\mu v^2/2$. Then $v^2=2\varepsilon/\mu$ and $v\,dv=d\varepsilon/\mu$, so that

$$
v^3\,dv=v^2\,(v\,dv)=\frac{2\varepsilon}{\mu^2}\,d\varepsilon .
$$

With $y=\varepsilon/kT$, and because $\int_0^\infty ye^{-y}dy=1$, the normalized distribution is

$$
p(y)\,dy=y\,e^{-y}\,dy .
$$

The mean collision energy is $kT\int_0^\infty y^2e^{-y}dy=2kT$. The fraction of encounters with energy above $G$ follows by integration by parts, with $x=G/kT$:

$$
F(x)=\int_x^\infty ye^{-y}dy
=\left[-ye^{-y}\right]_x^\infty+\int_x^\infty e^{-y}dy
=(1+x)e^{-x}.
$$

At 400 K, $kT=0.0345$ eV, so

$$
x=\frac{0.94}{0.0345}\approx27.2,\qquad F\approx4\times10^{-11}.
$$

With the unrounded gap, $F=4.6\times10^{-11}$. The exponential magnifies small changes: an error of 0.1 eV in $G$ shifts $x$ by about 3 and changes $F$ by a factor of about 16. The order of magnitude of $F$ is therefore uncertain, but its smallness is not.

Rotation of the methane can also contribute. Its classical energy $r$, in units of $kT$, is distributed as $r^{1/2}e^{-r}$ for three rotational axes. The density of the sum $s$ of collision and rotational energy is then proportional to

$$
\int_0^{s}(s-r)e^{-(s-r)}\,r^{1/2}e^{-r}\,dr
=e^{-s}\int_0^{s}(s-r)\,r^{1/2}\,dr\;\propto\;s^{5/2}e^{-s},
$$

where the last step uses $r=st$, which takes a factor $s^{5/2}$ out of the integral. The normalizing constant is $\Gamma(7/2)=15\sqrt\pi/8\approx3.32$. For large $x$, the fraction above the gap is larger than $F$ by about

$$
\frac{x^{5/2}/3.32}{x}=\frac{x^{3/2}}{3.32}\approx\frac{142}{3.32}\approx43 .
$$

Even if all rotational energy could be used, the fraction would be only of order $10^{-9}$. Rotation changes the power of $x$ in front and leaves the factor $e^{-x}$ in place.

The mean energies tell the same story. They are 0.069 eV for the collision, $3kT/2=0.052$ eV for rotation and 0.004 eV for thermal vibration. The last value is the sum of $\hbar\omega_k/(e^{\hbar\omega_k/kT}-1)$ over the nine modes; it is included as an allowance, although the stated problem starts from the vibrational ground state. This small mean hides the few vibrationally hot molecules of a thermal gas. If they are counted too, and all their energy could be used, the fraction above the gap rises to a few times $10^{-8}$, which is still tiny. The three mean energies add up to 0.125 eV.

The higher argon metastable lies roughly 0.2 eV above the lower one. It reduces the gap to 0.74 eV and does not close it. Adding the basis change, the mean thermal energy and this extra excitation gives

$$
0.17+0.125+0.2\approx0.5\ \text{eV},
$$

which is still about half of the 0.94 eV required.

### A table of cases

Each channel has the same threshold in all its rows; only the available energy changes. In the second row the mean thermal energy at 400 K is added as if all of it could be used.

| Channel and energy source | Available (eV) | Cost (eV) | Margin (eV) |
|---|---:|---:|---:|
| Ionization, lower metastable | 11.55 | 12.49 | −0.94 |
| Same, with mean thermal energy | 11.68 | 12.49 | −0.81 |
| Ionization, higher metastable (rough) | 11.75 | 12.49 | −0.74 |
| C–H breaking, lower metastable | 11.55 | 4.32 | +7.23 |
| C–H breaking, higher metastable (rough) | 11.75 | 4.32 | +7.43 |

No entry changes sign within its channel.

### Where the conclusion fails

A very hot gas is one limit. The mean collision energy equals the gap when $2kT=G$, which requires

$$
T=400\ \text{K}\times\frac{0.94}{2\times0.0345}\approx5\times10^3\ \text{K}.
$$

Then $x=2$, and $F=3e^{-2}\approx0.4$: a large fraction of encounters would have enough energy. This is the scale for collision energy alone, with methane still in its vibrational ground state. In a gas whose molecules also rotate and vibrate thermally, the cold-gas argument fails earlier: the mean sum of collision, rotational and vibrational energy reaches the gap below 2000 K.

Strong vibrational excitation is the other limit. In the harmonic approximation, one breathing quantum supplies 0.386 eV and leaves a gap of $0.94-0.386\approx0.55$ eV. Three quanta supply $3\times0.386=1.16$ eV, more than the computed gap. For real methane this is a borderline case, because the measured threshold gives a gap of about 1.05 eV and real quanta are somewhat smaller than harmonic ones. With four quanta, methane could be ionized as far as energy is concerned, even in a cold gas.

### Meaning for an argon–methane discharge

Low-pressure argon–methane discharges are used to deposit carbon films, and 400 K is a round value for a moderately warm gas in such a reactor. Pressure does not enter the margins, because they refer to one isolated pair. Within this model, argon metastables have enough energy to turn cold methane into methyl radicals and hydrogen atoms, but they are not a direct source of CH₄⁺. Free electrons with kinetic energy above the ionization threshold can still produce that ion.

The assumption that a real discharge breaks is that the metastable meets nothing but cold methane. Electron impact also excites vibrations, and each breathing quantum lowers the gap by somewhat less than 0.4 eV. The discharge also contains the radicals it has made. The ionization energy of CH₃ is roughly 9.8 eV, below 11.55 eV, so Penning ionization of methyl is open by somewhat less than 2 eV. The closed channel found here therefore belongs to ground-state methane and must not be carried over to every hydrocarbon species in the reactor. How much each process contributes depends on densities and rate coefficients, which an energy balance does not supply.

The numerical output below lists the energies with their separate contributions.

## Calculated quantities

```
Argon metastable energy (input): 11.55 eV
Gas temperature (input): 400 K
Higher metastable, rough extra energy (input): 0.2 eV
CH4 bond length: 1.090 angstrom
CH3 bond length: 1.079 angstrom
CH4+ first pair, bond length: 1.174 angstrom
CH4+ first pair, H-C-H angle: 58.4 degrees
CH4+ second pair, bond length: 1.084 angstrom
CH4+ second pair, H-C-H angle: 123.5 degrees
Zero-point energy of CH4: 1.261 eV
Zero-point energy of CH4+: 1.056 eV
Zero-point energy of CH3: 0.831 eV
CH4 breathing quantum from energies: 0.3857 eV
CH4 nearest quantum from Hessian: 0.3856 eV
Ionization, CCSD(T)/cc-pVDZ, relaxed ion: 12.52 eV
Ionization, MP2 basis change: +0.17 eV
Ionization, electronic total: 12.69 eV
Ionization, zero-point change: -0.21 eV
Adiabatic ionization energy I0: 12.49 eV
Vertical ionization, CCSD(T)/cc-pVDZ: 14.19 eV
Vertical ionization, EOM-CCSD/cc-pVDZ: 14.17 eV
Ionization, electronic, B3LYP/cc-pVDZ: 12.64 eV
Bond, CCSD(T)/cc-pVDZ: 4.68 eV
Bond, MP2 basis change: +0.07 eV
Bond, electronic total: 4.75 eV
Bond, zero-point change: -0.43 eV
Bond dissociation energy D0: 4.32 eV
Bond, electronic, B3LYP/cc-pVDZ: 4.79 eV
Penning margin: -0.94 eV = -90 kJ/mol
Bond margin: +7.23 eV = +697 kJ/mol
Penning margin, higher metastable: -0.74 eV
Thermal energy kT: 0.0345 eV
Mean collision energy 2kT: 0.069 eV
Mean rotational energy of CH4: 0.052 eV
Mean thermal vibrational energy of CH4: 0.004 eV
Sum of mean thermal energies: 0.125 eV
Ionization gap over kT: 27.2
Fraction of encounters above gap: 4.6e-11
Combined allowance against the gap: 0.49 eV
```
